# Why Heating Lowers Zener Breakdown Voltage but Raises Avalanche Breakdown Voltage: a program that tests the result

```python
"""
Result under test: in silicon p-i-n diodes, heating lowers the tunnelling (Zener)
breakdown voltage and raises the avalanche breakdown voltage. Gap shrinkage lowers
both; a larger phonon number helps tunnelling but hinders avalanche.

Symbols: F field (V/nm; 1 V/nm = 10 MV/cm), w undoped thickness (nm), T in K,
Eg gap (eV), HW phonon energy (eV), N phonon number, Delta = Eg +/- HW,
B tunnelling field constant (V/nm), Ei ionization threshold (eV),
lam energy-resetting length (nm), d = Ei/F collision-free run needed (nm),
alpha ionizations per nm. Reverse voltage V = F*w - Eg/q.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh, toeplitz
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit

Q, HBAR, M0 = sc.e, sc.hbar, sc.m_e
KB = sc.k / sc.e                  # eV/K
HW = 0.060                        # effective phonon energy, eV
MC, MV = 0.20, 0.16               # tunnelling masses / electron mass
MR = MC * MV / (MC + MV)
PREF = 4e14                       # tunnelling prefactor, cm^-1/2 V^-5/2 s^-1
J_TEST = 1.0                      # A/cm2
W_Z, W_A = 13.0, 1000.0           # thicknesses, nm
LAM_COLD = 17.0                   # resetting length without thermal phonons, nm
T0, T1 = 300.0, 400.0


def gap(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636.0)


def occupation(T, hw=HW):
    return 1.0 / np.expm1(hw / (KB * T))


B_UNIT = 4 * np.sqrt(2 * M0) * Q**1.5 / (3 * Q * HBAR) * 1e-9


def b_field(delta):
    return B_UNIT * np.sqrt(MR) * delta**1.5


def tunnel_channels(F, w, T_gap, T_ph, hw=HW, narrowing=0.0):
    """Current densities (A/cm2) with phonon emission and absorption."""
    N = occupation(T_ph, hw)
    delta = gap(T_gap) - narrowing + np.array([hw, -hw])
    weight = np.array([N + 1, N]) / (2 * occupation(T0, hw) + 1)
    rate = (PREF * (F * 1e7)**2.5 * weight * (delta / gap(T0))**-1.75
            * np.exp(-b_field(delta) / F))
    return Q * rate * (w - delta / F) * 1e-7


def zener_field(T_gap, T_ph, current=J_TEST, hw=HW, narrowing=0.0):
    def mismatch(F):
        total = tunnel_channels(F, W_Z, T_gap, T_ph, hw, narrowing).sum()
        return np.log(total / current)
    return brentq(mismatch, 1.25 / W_Z, 0.5, xtol=1e-13)


def zener_voltage(T, **kw):
    return zener_field(T, T, **kw) * W_Z - gap(T)


def reset_length(T):
    return LAM_COLD / (2 * occupation(T) + 1)


def avalanche_field(T_gap, T_ph, integral=1.0):
    lam = reset_length(T_ph)
    return 1.5 * gap(T_gap) / (lam * np.log1p(W_A / (lam * integral)))


# ---- tunnelling exponent: search for the best place to exchange the phonon
F_test, E_test = 0.2, gap(T0)
K_UNIT = np.sqrt(2 * M0 * Q) / HBAR * 1e-9


def action(x_switch):
    end = E_test / F_test
    valence = quad(lambda x: K_UNIT * np.sqrt(MV * F_test * x), 0, x_switch)[0]
    conduction = quad(lambda x: K_UNIT * np.sqrt(
        MC * max(E_test - F_test * x, 0.0)), x_switch, end)[0]
    return 2 * (valence + conduction)


best = minimize_scalar(action, bounds=(0.01, E_test / F_test - 0.01),
                       method="bounded")
assert abs(best.fun / (b_field(E_test) / F_test) - 1) < 1e-4

# ---- tunnelling prefactor: integrate transverse energies and exchange position
nodes, weights = np.polynomial.legendre.leggauss(240)


def integrated_prefactor(F, delta):
    s_max = 40 * F * delta / (1.5 * b_field(delta))
    s = 0.5 * s_max * (nodes + 1)          # sum of the two transverse energies
    th = 0.25 * np.pi * (nodes + 1)        # position: u = (delta+s) sin(th)^2
    shape = np.sqrt(MV) * np.sin(th)**3 + np.sqrt(MC) * np.cos(th)**3
    expo = B_UNIT * np.outer((delta + s)**1.5, shape) / F
    value = 2 * s[:, None] * np.exp(b_field(delta) / F - expo)
    return 0.5 * s_max * 0.25 * np.pi * (weights @ value @ weights)


F_weak = b_field(1.0) / 200
base = integrated_prefactor(F_weak, 1.0)
power_F = np.log(integrated_prefactor(1.1 * F_weak, 1.0) / base) / np.log(1.1)
power_gap = np.log(integrated_prefactor(F_weak, 1.1) / base) / np.log(1.1)
assert abs(power_F - 2.5) < 0.03 and abs(power_gap + 1.75) < 0.03

# ---- Zener slopes: derived formula against complete root solutions
FZ = zener_field(T0, T0)
drop_Z = FZ * W_Z
VZ0, VZ1 = zener_voltage(T0), zener_voltage(T1)
gap_slope = (gap(T0 + 0.1) - gap(T0 - 0.1)) / 0.2
N0 = occupation(T0)
N_slope = HW / (KB * T0**2) * N0 * (N0 + 1)
channels = tunnel_channels(FZ, W_Z, T0, T0)
share = channels / channels.sum()
delta0 = gap(T0) + np.array([HW, -HW])
b_over_F = b_field(delta0) / FZ
window = drop_Z - delta0
steepness = np.sum(share * (2.5 + b_over_F + delta0 / window))
log_gap = -gap_slope * np.sum(share * ((1.5 * b_over_F + 1.75) / delta0
                                       + 1 / window))
log_phonon = np.sum(share * N_slope / np.array([N0 + 1, N0]))
z_gap = -drop_Z * log_gap / steepness
z_phonon = -drop_Z * log_phonon / steepness
z_total = z_gap + z_phonon - gap_slope
root_gap = W_Z * (zener_field(T0 + 1, T0) - zener_field(T0 - 1, T0)) / 2
root_phonon = W_Z * (zener_field(T0, T0 + 1) - zener_field(T0, T0 - 1)) / 2
root_total = (zener_voltage(T0 + 1) - zener_voltage(T0 - 1)) / 2
assert abs(z_gap / root_gap - 1) < 3e-3
assert abs(z_phonon / root_phonon - 1) < 3e-3
assert abs(z_total / root_total - 1) < 5e-3
assert root_gap < 0 and root_phonon < 0 and root_total < 0 and VZ1 < VZ0
assert root_gap - gap_slope < 0            # the gap alone already gives the sign

# ---- threshold: least kinetic energy of three equal-mass final carriers
split = minimize(lambda a: a[0]**2 + a[1]**2 + (1 - a[0] - a[1])**2, [0.9, 0.3])
threshold_ratio = 1 / (1 - split.fun)
assert abs(threshold_ratio - 1.5) < 1e-4
Ei = 1.5 * gap(T0)
assert drop_Z - gap(T0) + HW < Ei          # for this Ei a tunnel-made pair cannot ionize
assert drop_Z < 2 * Ei                     # at most one ionization per carrier if each restarts from rest at Ei

# ---- ionization coefficient: random collision-free runs
FA = avalanche_field(T0, T0)
lam0, d0 = reset_length(T0), Ei / FA
alpha0 = 1 / (lam0 * np.expm1(d0 / lam0))
rng = np.random.default_rng(12)
runs = rng.exponential(lam0, 4_000_000)
alpha_runs = np.floor(runs / d0).sum() / runs.sum()
assert abs(alpha_runs / alpha0 - 1) < 0.03


# ---- avalanche onset from a nonlocal pair-production kernel
def kernel_gain(F, T, cells=300):
    """Largest eigenvalue: pairs in one generation per pair in the previous."""
    lam, d, h = reset_length(T), 1.5 * gap(T) / F, W_A / cells

    def mean_count(s):
        total = np.zeros_like(s)
        for n in range(1, int(W_A / d) + 2):
            total += np.where(s > n * d, np.exp(-n * d / lam)
                              * (1 + (s - n * d) / lam), 0.0)
        return total

    k = np.arange(cells)
    column = mean_count((k + 0.5) * h) - mean_count(np.abs(k - 0.5) * h)
    column[0] = 2 * mean_count(np.array([0.5 * h]))[0]
    return eigvalsh(toeplitz(column), subset_by_index=[cells - 1, cells - 1])[0]


def kernel_field(T):
    return brentq(lambda F: kernel_gain(F, T) - 1, 0.015, 0.06, xtol=1e-9)


FA_kernel = kernel_field(T0)
assert abs(FA_kernel / FA - 1) < 0.05      # dead space is a few percent here
y = np.log1p(W_A / lam0)
a_gap = FA * W_A * gap_slope / gap(T0)
a_phonon = (FA * W_A * 2 * N_slope / (2 * N0 + 1)
            * (1 - (1 - np.exp(-y)) / y))
a_total = a_gap + a_phonon - gap_slope
kernel_slope = W_A * (kernel_field(320.0) - kernel_field(280.0)) / 40 - gap_slope
assert abs(kernel_slope / a_total - 1) < 0.10
assert a_gap < 0 < a_phonon and a_total > 0
VA0 = FA * W_A - gap(T0)
VA1 = avalanche_field(T1, T1) * W_A - gap(T1)
assert VA1 > VA0


# ---- carrier heating with isotropic collisions that exchange only one phonon
def hot_carriers(F, T, threshold, seed, count=8000, steps=3000, cold_path=10.0):
    """Energy is |u|^2, so the mass drops out for a fixed mean free path."""
    r = np.random.default_rng(seed)
    N = occupation(T)
    path = cold_path / (2 * N + 1)
    trial_rate = 2.6 * np.sqrt(threshold) / path
    u = np.zeros((3, count))
    distance = ionized = energy_sum = 0.0
    for step in range(steps):
        dt = r.exponential(1 / trial_rate, count)
        dx = 2 * u[0] * dt + F * dt**2
        u[0] += F * dt
        energy = (u**2).sum(axis=0)
        ionize = energy >= threshold
        scatter = r.random(count) < 2 * np.sqrt(energy) / (path * trial_rate)
        emit = r.random(count) < (N + 1) / (2 * N + 1)
        scatter &= ~ionize & (~emit | (energy > HW))
        idx = np.flatnonzero(scatter)
        speed = np.sqrt(energy[idx] + np.where(emit[idx], -HW, HW))
        cosine = r.uniform(-1, 1, idx.size)
        angle = r.uniform(0, 2 * np.pi, idx.size)
        sine = np.sqrt(1 - cosine**2)
        u[0, idx] = speed * cosine
        u[1, idx] = speed * sine * np.cos(angle)
        u[2, idx] = speed * sine * np.sin(angle)
        u[:, ionize] = 0.0
        if step >= 150:
            distance += dx.sum()
            ionized += ionize.sum()
            energy_sum += energy.mean()
    return ionized / distance * 1e7, energy_sum / (steps - 150)


mc_cold, energy_cold = hot_carriers(FA, T0, Ei, 1)
mc_hot, energy_hot = hot_carriers(FA, T1, Ei, 2)
mc_both, energy_both = hot_carriers(FA, T1, 1.5 * gap(T1), 3)
assert energy_hot < energy_cold and mc_hot < 0.9 * mc_cold
assert mc_both < 0.95 * mc_cold

# ---- sizes of neglected effects
contact_doping = 1e26                      # m^-3, equal to 1e20 cm^-3


def contact_offset(T):
    """Sum of the Fermi-level depths inside the two contact bands, eV."""
    total = 0.0
    for dos_mass in (1.08, 0.81):
        density = 2 * (dos_mass * M0 * sc.k * T / (2 * np.pi * HBAR**2))**1.5

        def filling(eta):
            integral = quad(lambda z: 2 * z * z * expit(eta - z * z), 0, 8)[0]
            return 2 / np.sqrt(np.pi) * integral - contact_doping / density
        total += KB * T * brentq(filling, -5, 15)
    return total


def contact_drop(F):
    return 2 * 11.7 * sc.epsilon_0 * (F * 1e9)**2 / (2 * Q * contact_doping)


def corrected_zener(T):
    return zener_voltage(T) + contact_drop(zener_field(T, T)) - contact_offset(T)


corrected_slope = (corrected_zener(T0 + 5) - corrected_zener(T0 - 5)) / 10


def slope_with(**kw):
    return (zener_voltage(T0 + 1, **kw) - zener_voltage(T0 - 1, **kw)) / 2


soft_slope = slope_with(hw=0.018)
narrow_slope = slope_with(narrowing=0.05)
V_narrow = zener_voltage(T0, narrowing=0.05)
V_prefactor = zener_voltage(T0, current=J_TEST / 10)
prefactor_slope = slope_with(current=J_TEST / 10)
assert max(corrected_slope, soft_slope, narrow_slope, prefactor_slope) < 0

hole_ratio = 0.3
needed = np.log(1 / hole_ratio) / (1 - hole_ratio)
FA_hole = avalanche_field(T0, T0, needed)
alpha_hole = 1 / (lam0 * np.expm1(Ei / FA_hole / lam0))
flow = solve_ivp(lambda x, jn: alpha_hole * (jn + hole_ratio * (1 - jn)),
                 (0, W_A), [0.0], rtol=1e-9, atol=1e-11)
assert abs(flow.y[0, -1] - 1) < 1e-5
hole_slope = (W_A * (avalanche_field(T0 + 1, T0 + 1, needed)
                     - avalanche_field(T0 - 1, T0 - 1, needed)) / 2 - gap_slope)
assert hole_slope > 0
tunnel_in_thick = tunnel_channels(FA, W_A, T0, T0).sum()
assert tunnel_in_thick < 1e-12


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print(f"Inputs: phonon {HW*1e3:.0f} meV; masses mc {MC:.2f}, mv {MV:.2f} m0")
print(f"Inputs: thickness {W_Z:.0f} and {W_A:.0f} nm; current {J_TEST:.0f} A/cm2")
print(f"Inputs: prefactor {PREF:.1e} cm^-1/2 V^-5/2 s^-1")
print(f"Inputs: cold resetting length {LAM_COLD:.0f} nm")
print(f"Gap at 300, 400 K: {gap(T0):.4f}, {gap(T1):.4f} eV")
show("Gap slope at 300 K", gap_slope * 1e3, "meV/K", ".4f")
print(f"Phonon number at 300, 400 K: {N0:.4f}, {occupation(T1):.4f}")
print(f"Weak-field prefactor powers, field and gap: {power_F:.3f}, {power_gap:.3f}")
show("Reduced tunnelling mass", MR, "m0", ".4f")
show("B for the bare gap at 300 K", b_field(gap(T0)) * 10, "MV/cm", ".2f")
show("Zener field at 300 K", FZ * 10, "MV/cm")
show("Zener total potential drop", drop_Z, "V")
print(f"B/F, emission and absorption: {b_over_F[0]:.2f}, {b_over_F[1]:.2f}")
print(f"Current shares, emission and absorption: {share[0]:.3f}, {share[1]:.3f}")
show("dlnJ/dlnF", steepness, "", ".2f")
print(f"dlnJ/dT, gap and phonon: {log_gap*1e3:.3f}, {log_phonon*1e3:.3f} 1e-3/K")
print(f"Zener voltage at 300, 400 K: {VZ0:.3f}, {VZ1:.3f} V")
show("Zener slope, gap share", z_gap * 1e3, "mV/K")
show("Zener slope, phonon share", z_phonon * 1e3, "mV/K")
show("Zener slope, built-in voltage share", -gap_slope * 1e3, "mV/K")
print(f"Zener slope, formula and roots: {z_total*1e3:.3f}, {root_total*1e3:.3f} mV/K")
show("Ionization threshold at 300 K", Ei, "eV")
show("Largest energy left to a tunnel-made pair", drop_Z - gap(T0) + HW, "eV")
print(f"Resetting length at 300, 400 K: {lam0:.2f}, {reset_length(T1):.2f} nm")
show("Avalanche field at 300 K", FA * 10, "MV/cm", ".4f")
show("Collision-free run needed", d0, "nm", ".1f")
print(f"alpha, formula and random runs: {alpha0*1e7:.0f}, {alpha_runs*1e7:.0f} /cm")
print(f"Avalanche voltage at 300, 400 K: {VA0:.2f}, {VA1:.2f} V")
show("Avalanche slope, gap share", a_gap * 1e3, "mV/K", ".2f")
show("Avalanche slope, phonon share", a_phonon * 1e3, "mV/K", ".2f")
print(f"Avalanche slope, formula and kernel: {a_total*1e3:.2f}, "
      f"{kernel_slope*1e3:.2f} mV/K")
show("Avalanche voltage with dead space", FA_kernel * W_A - gap(T0), "V", ".2f")
print("One-phonon simulation, cold mean free path 10 nm, same field:")
print(f"  mean energy at 300, 400 K: {energy_cold:.3f}, {energy_hot:.3f} eV")
print(f"  alpha at 300, 400 K, fixed threshold: {mc_cold:.0f}, {mc_hot:.0f} /cm")
print(f"  alpha at 400 K with reduced threshold: {mc_both:.0f} /cm")
print("Neglected effects at 300 K (contacts doped 1e20 cm^-3):")
show("  contact depletion drop, both sides", contact_drop(FZ), "V")
show("  extra built-in voltage from degeneracy", contact_offset(T0), "V")
print(f"  Zener with both: {corrected_zener(T0):.3f} V, "
      f"{corrected_slope*1e3:.3f} mV/K")
show("  Zener slope with an 18 meV phonon", soft_slope * 1e3, "mV/K")
print(f"  Zener, tunnelling gap less 50 meV: {V_narrow:.3f} V, "
      f"{narrow_slope*1e3:.3f} mV/K")
print(f"  Zener, prefactor ten times larger: {V_prefactor:.3f} V, "
      f"{prefactor_slope*1e3:.3f} mV/K")
print(f"  avalanche, hole/electron ratio {hole_ratio:.1f}: "
      f"{FA_hole*W_A-gap(T0):.2f} V, {hole_slope*1e3:.2f} mV/K")
show("  tunnelling current in avalanche diode", tunnel_in_thick, "A/cm2", ".1e")
print("finished without a failed check")
```

Output:

```
Inputs: phonon 60 meV; masses mc 0.20, mv 0.16 m0
Inputs: thickness 13 and 1000 nm; current 1 A/cm2
Inputs: prefactor 4.0e+14 cm^-1/2 V^-5/2 s^-1
Inputs: cold resetting length 17 nm
Gap at 300, 400 K: 1.1245, 1.0969 eV
Gap slope at 300 K: -0.2546 meV/K
Phonon number at 300, 400 K: 0.1089, 0.2127
Weak-field prefactor powers, field and gap: 2.493, -1.740
Reduced tunnelling mass: 0.0889 m0
B for the bare gap at 300 K: 24.29 MV/cm
Zener field at 300 K: 2.028 MV/cm
Zener total potential drop: 2.637 V
B/F, emission and absorption: 12.94, 11.03
Current shares, emission and absorption: 0.535, 0.465
dlnJ/dlnF: 15.30
dlnJ/dT, gap and phonon: 4.637, 4.443 1e-3/K
Zener voltage at 300, 400 K: 1.512, 1.386 V
Zener slope, gap share: -0.799 mV/K
Zener slope, phonon share: -0.766 mV/K
Zener slope, built-in voltage share: 0.255 mV/K
Zener slope, formula and roots: -1.310, -1.310 mV/K
Ionization threshold at 300 K: 1.687 eV
Largest energy left to a tunnel-made pair: 1.572 eV
Resetting length at 300, 400 K: 13.96, 11.93 nm
Avalanche field at 300 K: 0.2820 MV/cm
Collision-free run needed: 59.8 nm
alpha, formula and random runs: 10000, 10018 /cm
Avalanche voltage at 300, 400 K: 27.07, 29.97 V
Avalanche slope, gap share: -6.38 mV/K
Avalanche slope, phonon share: 33.30 mV/K
Avalanche slope, formula and kernel: 27.17, 26.81 mV/K
Avalanche voltage with dead space: 27.69 V
One-phonon simulation, cold mean free path 10 nm, same field:
  mean energy at 300, 400 K: 0.443, 0.412 eV
  alpha at 300, 400 K, fixed threshold: 28974, 21378 /cm
  alpha at 400 K with reduced threshold: 23079 /cm
Neglected effects at 300 K (contacts doped 1e20 cm^-3):
  contact depletion drop, both sides: 0.266 V
  extra built-in voltage from degeneracy: 0.154 V
  Zener with both: 1.624 V, -1.514 mV/K
  Zener slope with an 18 meV phonon: -1.086 mV/K
  Zener, tunnelling gap less 50 meV: 1.357 V, -1.287 mV/K
  Zener, prefactor ten times larger: 1.163 V, -1.123 mV/K
  avalanche, hole/electron ratio 0.3: 31.07 V, 29.50 mV/K
  tunnelling current in avalanche diode: 9.0e-31 A/cm2
finished without a failed check
```
